\section*{The effective-mass sum rule and the conduction mass of GaAs}

\section{Mass and optical transitions}

An electron at the bottom of the conduction band of GaAs answers a slow, weak force as if its mass were roughly $0.067\,m$, where $m$ is the free-electron mass. Whoever uses the free mass there predicts an acceleration about fifteen times too small. In a one-electron atom the oscillator strengths out of a state add up to one; for a single Bloch state they generally do not, and the difference is fixed by the band mass, as will be seen below. What is missing is the relation between the mass of a band electron and its optical transitions to other bands.

Consider one electron in a periodic local potential $V(\mathbf r)$, without spin for the present. A Bloch state is $\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}$, with $u_{n\mathbf k}$ lattice-periodic and normalized in one cell. Since
\begin{equation}
\mathbf p\,e^{i\mathbf k\cdot\mathbf r}u=e^{i\mathbf k\cdot\mathbf r}(\mathbf p+\hbar\mathbf k)u ,
\end{equation}
the periodic part is an eigenfunction of
\begin{equation}
H(\mathbf k)=\frac{(\mathbf p+\hbar\mathbf k)^2}{2m}+V(\mathbf r),\qquad
H(\mathbf k)u_{n\mathbf k}=E_n(\mathbf k)u_{n\mathbf k}.
\label{eq:Hk}
\end{equation}
Fix a point $\mathbf k_0$ and write $P=p_x+\hbar k_{0x}$. Its elements $P_{ln}=\langle u_l|P|u_n\rangle$ are the matrix elements of the true momentum $p_x$ between Bloch states at $\mathbf k_0$. The mass along $x$ is defined by the curvature of the band,
\begin{equation}
\frac1{m^*}=\frac1{\hbar^2}\frac{\partial^2E_n}{\partial k_x^2}.
\label{eq:massdef}
\end{equation}
The result to be derived, for a band $n$ that is non-degenerate at $\mathbf k_0$, is
\begin{equation}
\boxed{\;\frac m{m^*}=1+\sum_{l\ne n}F_{ln},\qquad
F_{ln}=\frac{2|P_{ln}|^2}{m(E_n-E_l)}\;}
\label{eq:rule}
\end{equation}
The order of the energies in the denominator matters. Bands below $n$ give positive terms and raise $m/m^*$; bands above give negative terms and lower it. While $m/m^*$ stays positive this means a lighter and a heavier electron respectively; a strong enough coupling to bands above makes $m^*$ negative. The usual strength for absorption from $n$ to $l$ has $E_l-E_n$ in the denominator, so $f_{n\to l}=-F_{ln}$.

\section{First derivation: curvature of the energy}

Move from $\mathbf k_0$ by a small $q$ along $x$. Expanding the square in \eqref{eq:Hk} gives, without approximation,
\begin{equation}
H(\mathbf k_0+q\hat{\mathbf x})=H_0+qH_1+q^2H_2,\qquad
H_1=\frac{\hbar P}{m},\quad H_2=\frac{\hbar^2}{2m},
\label{eq:expand}
\end{equation}
where $H_0=H(\mathbf k_0)$ and $H_2$ is a number. Expand the energy as $E_n+q\varepsilon_1+q^2\varepsilon_2+\dots$ and the state as $u_n+q\phi_1+q^2\phi_2+\dots$, with $\phi_1$ chosen orthogonal to $u_n$. Equal powers of $q$ in the eigenvalue equation give
\begin{align}
(H_0-E_n)\phi_1+(H_1-\varepsilon_1)u_n&=0,\label{eq:first}\\
(H_0-E_n)\phi_2+(H_1-\varepsilon_1)\phi_1+(H_2-\varepsilon_2)u_n&=0.\label{eq:second}
\end{align}
Project \eqref{eq:first} on $u_n$. The first term vanishes because $H_0$ acts to the left as $E_n$, and what remains is $\varepsilon_1=\hbar P_{nn}/m$. Since $\varepsilon_1=\partial E_n/\partial k_x$, the mean velocity is $P_{nn}/m=\hbar^{-1}\partial E_n/\partial k_x$. Projection on another state $u_l$ gives
\begin{equation}
(E_l-E_n)\langle u_l|\phi_1\rangle+\frac{\hbar}{m}P_{ln}=0
\quad\Rightarrow\quad
\langle u_l|\phi_1\rangle=\frac{\hbar}{m}\frac{P_{ln}}{E_n-E_l}.
\end{equation}
Now project \eqref{eq:second} on $u_n$. The first term vanishes as before, and the term with $\varepsilon_1$ vanishes because $\phi_1$ is orthogonal to $u_n$. Inserting the complete set $u_l$ between $H_1$ and $\phi_1$,
\begin{equation}
\varepsilon_2=\frac{\hbar^2}{2m}+\sum_{l\ne n}\frac{\hbar P_{nl}}{m}\,\frac{\hbar P_{ln}}{m(E_n-E_l)}
=\frac{\hbar^2}{2m}+\frac{\hbar^2}{m^2}\sum_{l\neq n}\frac{|P_{ln}|^2}{E_n-E_l}.
\end{equation}
The second derivative of the energy is $2\varepsilon_2$, so \eqref{eq:massdef} gives $\varepsilon_2=\hbar^2/2m^*$. Multiplication by $2m/\hbar^2$ yields \eqref{eq:rule}. The 1 is the kinetic energy of the added wave vector. The sum is level repulsion: coupling to a lower band pushes level $n$ up as $q$ moves away from zero and so adds a positive term to its curvature.

\section{Second derivation: acceleration by a force}

Now let mass mean force divided by mean acceleration. The electron is in the state $n$ at $\mathbf k_0$, and at $t=0$ a weak constant force $K$ along $x$ is switched on. The Hamiltonian becomes $p^2/2m+V-Kx$, whose last term is not periodic. Write $\psi=e^{iKtx/\hbar}\varphi$. Then
\begin{align}
i\hbar\,\partial_t\psi&=e^{iKtx/\hbar}\left(-Kx+i\hbar\,\partial_t\right)\varphi,\\
p_x\psi&=e^{iKtx/\hbar}(p_x+Kt)\varphi .
\end{align}
The terms $-Kx$ cancel on the two sides of the Schr\"odinger equation, and $\varphi$ obeys a periodic Hamiltonian with $p_x$ replaced by $p_x+Kt$. Its Bloch wave vector therefore stays $\mathbf k_0$, and its periodic part $w$ obeys
\begin{equation}
i\hbar\,\partial_t w=\left[H_0+\frac{Kt}{m}P+\frac{K^2t^2}{2m}\right]w .
\end{equation}
The last term is a number and changes only the phase. Let $\omega_l=(E_l-E_n)/\hbar$ and $w=\sum_l c_l e^{-iE_lt/\hbar}u_l$. To first order in $K$, for $l\ne n$,
\begin{align}
c_l(t)&=-\frac{i}{\hbar}\frac{K P_{ln}}{m}\int_0^t t'e^{i\omega_lt'}dt'\nonumber\\
&=-\frac{iKP_{ln}}{\hbar m}\left[\frac{t\,e^{i\omega_lt}}{i\omega_l}+\frac{e^{i\omega_lt}-1}{\omega_l^2}\right],
\end{align}
by integration by parts. To this order $c_n$ changes only in phase.

The velocity operator acting on $w$ is $(P+Kt)/m$. The change of the mean velocity has a direct part $Kt/m$ and an interference part between $u_n$ and the admixed states:
\begin{equation}
\Delta v=\frac{Kt}{m}+\frac2m\,\mathrm{Re}\sum_{l\ne n}P_{nl}\,c_l\,e^{-i\omega_lt}.
\end{equation}
Here
\begin{equation}
c_le^{-i\omega_lt}=-\frac{KP_{ln}}{\hbar m}\left[\frac t{\omega_l}+\frac{i(1-e^{-i\omega_lt})}{\omega_l^2}\right],
\end{equation}
and the real part of $i(1-e^{-i\omega_lt})$ is $-\sin\omega_lt$. Hence
\begin{equation}
\Delta v=\frac{Kt}{m}-\frac{2K}{\hbar m^2}\sum_{l\ne n}|P_{ln}|^2\left[\frac t{\omega_l}-\frac{\sin\omega_lt}{\omega_l^2}\right].
\end{equation}
Because $\hbar\omega_l=-(E_n-E_l)$, the factor $-2|P_{ln}|^2/(m\hbar\omega_l)$ is $F_{ln}$, and
\begin{equation}
\Delta v=\frac Km\left[t\Big(1+\sum_{l\ne n}F_{ln}\Big)-\sum_{l\ne n}F_{ln}\frac{\sin\omega_lt}{\omega_l}\right].
\label{eq:dv}
\end{equation}
The mean acceleration up to time $T$ is $\Delta v(T)/T$. The oscillating part contributes at most $(K/m)\sum_l|F_{ln}|/(|\omega_l|T)$ to it, which becomes negligible when $T$ is long compared with the interband periods. Force divided by mean acceleration is then $m^*$, with $m/m^*$ given by \eqref{eq:rule}.

The derivative of \eqref{eq:dv} shows what happens in time:
\begin{equation}
\frac{d\,\Delta v}{dt}=\frac Km\left[1+\sum_{l\ne n}F_{ln}(1-\cos\omega_lt)\right].
\end{equation}
At the first instant the electron accelerates with its free mass, because the other bands have not yet been mixed in. Afterwards the acceleration beats at the interband frequencies about the value $K/m^*$.

\section{What each derivation assumes}

The first derivation is static. It needs a twice differentiable energy at one point $\mathbf k_0$ and says nothing about forces. The second never uses the band curvature, but it needs a uniform force, no scattering during the time $T$, and a force so weak that the first order in $K$ suffices. The admixture must stay small,
\begin{equation}
\frac{KT\,|P_{ln}|}{m\,|E_l-E_n|}\ll1,
\end{equation}
and so must the relative shift of each interband energy by the diagonal terms, $KT|P_{ll}-P_{nn}|/(m|E_l-E_n|)\ll1$, while $T$ still covers many interband periods. These two inequalities do not suffice, because they leave out the coupling of the other bands among themselves. The Hamiltonian for $w$ is $H(\mathbf k_0+Kt\hat{\mathbf x}/\hbar)$, so the curvature of band $n$ must also change little between $\mathbf k_0$ and $\mathbf k_0+KT\hat{\mathbf x}/\hbar$. For the lowest band of a weak one-dimensional cosine lattice, starting at the zone centre, both ratios can stay small even when $KT/\hbar$ reaches the zone edge, where the band velocity has returned to zero. All of these conditions can hold if $K$ is small enough. Together, the derivations show that the curvature mass and the mass in slow acceleration coincide under these conditions; neither shows it alone.

They share three assumptions. The band must be non-degenerate: otherwise a denominator vanishes in the first derivation, and in the second an interband frequency vanishes, so that no time $T$ covers many of its periods and, if $P_{ln}\neq0$, the first-order admixture $c_l$ grows as $t^2$. The set of bands must be complete. The potential must be local: a non-local one also depends on $\mathbf k$ in $H(\mathbf k)$, so that \eqref{eq:expand} no longer holds and the velocity is not $\mathbf p/m$.

Both treat one electron, although in a semiconductor the valence states below it are full. For independent electrons this changes nothing. From the definition, $F_{nl}=-F_{ln}$, so the mutual terms of two occupied bands cancel in the curvature of the total energy. Adding an electron to $n$ removes the term $F_{nl}$ that the valence electron had while $n$ was empty, and $-F_{nl}=F_{ln}$ is what the one-electron rule counts.

\section{The link to absorption}

In terms of absorption strengths the rule reads
\begin{equation}
\sum_{l\ne n}f_{n\to l}=1-\frac m{m^*}.
\label{eq:fsum}
\end{equation}
A sum of one thus requires $m/m^*=0$, an infinite mass. The atomic value returns as an average. For an isolated band, $\partial E_n/\partial k_x$ is a smooth periodic function of $\mathbf k$, so the integral of its derivative over the Brillouin zone vanishes. The zone average of $m/m^*$ is then zero, and that of \eqref{eq:fsum} is one.

A one-dimensional lattice with $H=(q+n)^2+\cos x$ shows this. Here $n$ labels the plane waves, $q$ is in units of the reciprocal-lattice vector $G$, and energy is in units of $\hbar^2G^2/2m$. For the lowest band the sum is 0.719 at the zone centre, so $m/m^*=0.281$ and the electron is heavier than a free one. At the zone edge it is 1.331, so $m/m^*=-0.331$: the band curves downwards. The computed zone average is 1.000000.

\section{The Kane energy}

At the zone centre of a zincblende crystal the conduction edge is a state $S$ that the symmetry operations leave unchanged. The top valence states $X,Y,Z$ transform like $x,y,z$. A half-turn about the $x$ axis leaves $p_xS$ unchanged but reverses $Y$ and $Z$, so $p_x$ couples $S$ to $X$ alone among the three. A half-turn about $z$ reverses $p_xS$, so $p_x$ does not couple $S$ to the lowest valence band, which is also $s$-like. Define the Kane energy
\begin{equation}
E_P=\frac{2}{m}|\langle S|p_x|X\rangle|^2 .
\end{equation}
Without spin-orbit coupling the valence edge contributes $E_P/E_g$ to $m/m^*$, where $E_g$ is the gap.

Spin-orbit coupling has the form $\mathbf A\cdot\boldsymbol\sigma$, where $\mathbf A$ is an axial vector that changes sign under time reversal. Among the real functions $X,Y,Z$ its matrices are therefore imaginary and antisymmetric. Half-turns leave $A_z$ only the element between $X$ and $Y$, and similarly for the others; the threefold rotations make these elements equal. So $\mathbf A$ is proportional to the angular momentum $\mathbf L$ of a $p$ triplet, in units of $\hbar$, and the coupling is written $(\Delta/3)\mathbf L\cdot\boldsymbol\sigma$. From $\mathbf J=\mathbf L+\boldsymbol\sigma/2$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=j(j+1)-2-\tfrac34=
\begin{cases}1,&j=3/2,\\-2,&j=1/2.\end{cases}
\end{equation}
The levels lie at $\Delta/3$ and $-2\Delta/3$, a splitting of $\Delta$. For $\Delta>0$ the upper one, $j=3/2$, is the valence edge, from which $E_g$ is now measured.

The projector on $j=3/2$ is $\Pi=(2+\mathbf L\cdot\boldsymbol\sigma)/3$, since it gives 1 and 0 on the two levels. The diagonal elements $\langle X|\mathbf L|X\rangle$ vanish by antisymmetry, so
\begin{equation}
\langle X{\uparrow}|\Pi|X{\uparrow}\rangle=\tfrac23,\qquad
\langle X{\downarrow}|\Pi|X{\uparrow}\rangle=0 .
\end{equation}
The second relation means that the two spin states of the conduction edge are not mixed in second order, so the rule applies to each despite their degeneracy. Two thirds of the coupling strength sits at distance $E_g$ and one third at $E_g+\Delta$:
\begin{equation}
\frac m{m^*}=1+\frac{E_P}{3}\left(\frac2{E_g}+\frac1{E_g+\Delta}\right).
\label{eq:kane}
\end{equation}
This neglects all other bands and the small spin-orbit term in the velocity. For $\Delta\to0$ it returns $1+E_P/E_g$; for $\Delta\gg E_g$ the bracket tends to $2/E_g$. The curvature describes the band only while the valence admixture is small, $E_P\,\hbar^2k^2/2m\ll E_g^2$. This range shrinks in proportion to the gap, and at zero gap the formula fails.

The gap does not fix the mass until $E_P$ is known. Completeness gives a bound, because $|\langle S|p_x|X\rangle|^2$ is one term of $\sum_l|\langle l|p_x|S\rangle|^2$:
\begin{equation}
E_P\le\frac2m\langle S|p_x^2|S\rangle .
\end{equation}
If $S$ held only plane waves of the type $(2\pi/a)(\pm1,\pm1,\pm1)$, with $a$ the lattice constant, then $\langle p_x^2\rangle=(2\pi\hbar/a)^2$. If in addition $p_xS$ lay wholly in the valence edge, then $E_P=2(2\pi\hbar/a)^2/m$. This is an estimate from the lattice constant alone.

\section{GaAs}

The empirical pseudopotential method supplies wavefunctions from which $E_P$ can be computed. With the model parameter $a=5.64$ \AA\ and $\boldsymbol\tau=(a/8)(1,1,1)$, the local potential has Fourier components $V^S\cos\mathbf G\cdot\boldsymbol\tau+iV^A\sin\mathbf G\cdot\boldsymbol\tau$. The empirical form factors $(V^S,V^A)$ are, in Ry, $(-0.23,0.07)$, $(0,0.05)$, $(0.01,0)$ and $(0.06,0.01)$ for $|\mathbf G|^2=3,4,8,11$ in units of $(2\pi/a)^2$. They were fitted to optical data, so this is not a first-principles calculation, and it omits spin-orbit coupling.

The same 229 plane waves are used at every $\mathbf k$. The expansion \eqref{eq:expand} then holds for the finite matrices too, and so does the sum rule. At the zone centre the gap is 1.419 eV and $E_P=18.32$ eV; their ratio, from the unrounded values, is $E_P/E_g=12.915$, so
\begin{equation}
\frac m{m^*}=1+12.915-0.047=13.87,\qquad m^*=0.072\,m .
\end{equation}
The term $-0.047$ is the sum over all remote bands; in this model they hardly matter. The numerical curvature of the band also gives 13.87. At the general point $(0.13,0.07,0.21)\,2\pi/a$ the sum and the curvature both give 2.428.

The lattice estimate is $4\times4.729=18.9$ eV, where 4.729 eV is $\hbar^2(2\pi/a)^2/2m$. It lies 3\% above the computed $E_P$, although its first assumption is poor: the $\{111\}$ waves carry only 0.594 of the weight of $S$. What counts is $\langle p_x^2\rangle$, and the bound formed from it is 19.3 eV, only 2\% above the estimate. Shorter and longer waves nearly balance in the mean square. The second assumption is better, since the valence edge takes 95\% of the bound.

Does the mass follow the gap? Changing $V^S$ at $|\mathbf G|^2=8$ from 0.005 to 0.015 Ry raises the gap from 1.196 to 1.641 eV and the mass from 0.062 to 0.082 $m$, while $E_P$ moves only from 18.26 to 18.38 eV. For this change, at fixed lattice constant, it does.

For the prediction, take the rough measured values $E_g=1.5$ eV and $\Delta=0.34$ eV together with the computed $E_P$. Equation \eqref{eq:kane} gives
\begin{align}
\frac m{m^*}&=1+\frac{18.32}{3}\left(\frac2{1.5}+\frac1{1.84}\right)\nonumber\\
&=1+6.107\,(1.333+0.543)=12.46,
\end{align}
\begin{equation}
m^*=0.080\,m=7.3\times10^{-32}\ \mathrm{kg}.
\end{equation}
The curvature of an eight-band matrix containing the same couplings, taken in an oblique direction, also gives 12.46. Three variants show how much the choices matter. The single-gap form $1+E_P/E_g$ gives $0.076\,m$, the lattice estimate of $E_P$ in \eqref{eq:kane} gives $0.078\,m$, and adding the remote-band term gives $0.081\,m$.

The Kane prediction is about 20\% above the rough measured $0.067\,m$. The pseudopotential mass of $0.072\,m$ is closer, but only because its energy denominator is smaller (the remote-band term makes it slightly heavier): 1.419 eV, against the 1.60 eV that would replace the two denominators of \eqref{eq:kane} by one. Solving \eqref{eq:kane} for the $E_P$ that would reproduce $0.067\,m$ gives
\begin{equation}
E_P=\frac{3\,(1/0.067-1)}{1.333+0.543}\approx22\ \mathrm{eV}.
\end{equation}
The computed value falls short of this by nearly a fifth. The calculation does not identify the cause. With the measured gap and splitting and the computed $E_P$, the sum rule thus gives a mass more than ten times below the free one; within \eqref{eq:kane} and with these inputs, closing the remaining 20\% would require a larger $E_P$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
PSEUDOPOTENTIAL GaAs, no spin-orbit coupling
lattice constant: 5.64 angstrom
form factors |G|^2=3: S -0.23, A 0.07 Ry
form factors |G|^2=4: S 0.00, A 0.05 Ry
form factors |G|^2=8: S 0.01, A 0.00 Ry
form factors |G|^2=11: S 0.06, A 0.01 Ry
plane waves: 229
hbar^2 (2pi/a)^2 / 2m: 4.729 eV
gap at zone centre: 1.419 eV
next conduction level above edge: 3.017 eV
Kane energy E_P: 18.32 eV
valence term in m/m*: 12.915
next three conduction bands' term: -0.003
all remote bands' term: -0.047
m/m* at zone centre, sum rule: 13.8679
m/m* at zone centre, curvature: 13.8678
m* at zone centre: 0.0721 m
general k: [0.13 0.07 0.21] in 2pi/a
m/m* at general k, sum rule: 2.4283
m/m* at general k, curvature: 2.4283
larger basis: gap 1.419 eV, E_P 18.32 eV
SIZE OF E_P
lattice estimate 2(2pi hbar/a)^2/m: 18.91 eV
upper bound 2<p_x^2>/m: 19.27 eV
share of bound in valence edge: 0.951
weight of 111 waves in conduction state: 0.594
CHANGE OF THE SYMMETRIC FORM FACTOR AT |G|^2=8
S 0.005 Ry: gap 1.196 eV, E_P 18.26 eV, m* 0.0617 m
S 0.010 Ry: gap 1.419 eV, E_P 18.32 eV, m* 0.0721 m
S 0.015 Ry: gap 1.641 eV, E_P 18.38 eV, m* 0.0823 m
relative change over scan: gap 0.314, E_P 0.007
COSINE LATTICE, lowest band, H=(q+n)^2+cos(x)
absorption sum at zone centre: 0.7194
absorption sum at zone edge: 1.3310
absorption sum, zone average: 1.000000
KANE PREDICTION FOR GaAs
rough measured gap, input: 1.5 eV
rough measured splitting, input: 0.34 eV
weight of X-up in j=3/2: 0.6667
m/m*, Kane formula: 12.4614
m/m*, eight-band curvature: 12.4614
m*, Kane formula: 0.0802 m
m*, Kane formula, in kg: 7.310e-32 kg
m*, single gap 1+E_P/E_g: 0.0757 m
m*, Kane with lattice estimate of E_P: 0.0779 m
m*, Kane plus remote bands: 0.0806 m
rough measured mass, for comparison: 0.067 m
\end{verbatim}
